# Does a broadened alloy interface prove bulk interdiffusion?

**Question**

I have a composition profile of an InGaAs quantum well in GaAs. The shutters switched the indium on and off abruptly, yet indium trails several nanometres into the upper GaAs. An error function fits the edge reasonably well, so I extracted a diffusion coefficient from it. A colleague says that atoms may merely have swapped between the growing surface and the layer just below. How can swaps over one layer make a tail ten layers long? And if they can, does my fit mean anything?

**Answer**

The width alone does not establish bulk diffusion. An indium atom that swaps upward into the newest layer is again at the surface when the next layer arrives, so it can swap again. Each move spans one layer, but the moves can repeat for as long as growth continues. The resulting tail can match a diffusion edge in approximate width, though not in shape.

**One monolayer of growth**

Take layer-by-layer growth, with time $\tau$ per monolayer, idealised so that each monolayer arrives complete and then exchanges with the layer below for the whole time $\tau$. Let $x_s$ and $x_b$ be the indium fractions of group-III sites in the surface layer and the sublayer. Indium in the sublayer swaps with gallium above it at rate $u$; the reverse swap has rate $d$. All deeper layers are frozen. Assume that surface atoms mix sideways quickly between swaps, so that the occupations of two exchanging sites are uncorrelated. Then

$$\frac{dx_s}{dt}=u\,x_b(1-x_s)-d\,x_s(1-x_b).$$

The factors in parentheses are site blocking: swapping indium with indium changes nothing. Swaps conserve $S=x_s+x_b$.

If both layers are dilute in indium, the parentheses are close to 1. Substituting $x_b=S-x_s$ gives

$$\frac{dx_s}{dt}=uS-(u+d)x_s .$$

With $f=u/(u+d)$ and $e=\exp[-(u+d)\tau]$, the solution after one monolayer time is

$$x_s(\tau)=fS+[x_s(0)-fS]e .$$

Now insert $S=x_s(0)+x_b(0)$ and collect terms:

$$x_s(\tau)=p\,x_b(0)+q\,x_s(0),$$
$$p=f(1-e),\qquad q=f+(1-f)e .$$

Thus $p$ is the probability that an atom starting in the sublayer ends at the surface, and $q$ the probability that a newly deposited atom is at the surface when the period ends. For fast exchange, $e\to0$ and $p=q=f$. With no exchange, $p=0$ and $q=1$.

**From one monolayer to a tail**

Let $s_n$ be the surface fraction when layer $n$ is finished, and $x_n$ the fraction deposited in it. The old surface has become the sublayer, so

$$s_n=p\,s_{n-1}+q\,x_n .$$

By conservation, the layer that now freezes has composition

$$c_{n-1}=s_{n-1}+x_n-s_n=(1-p)s_{n-1}+(1-q)x_n .$$

Deposit a fraction $x_0$ in layers $1$ to $N$ and none elsewhere. Starting from $s_0=0$, the recursion sums a geometric series:

$$s_n=qx_0(1+p+\dots+p^{n-1})=qx_0\frac{1-p^n}{1-p},\quad n\le N.$$

Put this into the frozen composition, with $j=n-1$. For $0\le j<N$,

$$c_j=qx_0(1-p^j)+(1-q)x_0=x_0(1-qp^j).$$

After the indium is shut off, $s_j=p^{j-N}s_N$ and $c_j=(1-p)s_j$. Hence, for $j\ge N$,

$$c_j=qx_0(1-p^N)p^{j-N}.$$

This is a geometric tail, with decay length $L=a/\ln(1/p)$ for layer spacing $a$. No indium has been created: the total deficit relative to $x_0$ in layers $0$ to $N-1$, $\sum_{j=0}^{N-1}x_0qp^j=qx_0(1-p^N)/(1-p)$, equals the sum of the tail.

For fast exchange and a wide well ($p^N\ll1$), the lower edge is $1-p^{j+1}$ and the upper edge $p^{j-N+1}$, in units of $x_0$. On either edge, the 10% and 90% levels correspond to powers of $p$ equal to 0.1 and 0.9. Treating the layer index as continuous for interpolation, both widths are therefore

$$w=a\frac{\ln(0.9/0.1)}{\ln(1/p)}=a\frac{\ln9}{\ln(1/p)} .$$

So in this dilute limit it is not just the upper interface that broadens. The lower edge has a sharp foot and a rounded shoulder; the upper edge has a sharp shoulder and a long foot.

**A 5% indium well**

Consider 40 layers of In$_{0.05}$Ga$_{0.95}$As, grown at 500 °C and one layer per second, followed by 100 layers of GaAs. The spacing is $a=0.2827$ nm. I take exchange barriers of 1.8 eV upward and 1.9 eV downward, with a prefactor of $10^{13}$ s$^{-1}$. These are rough model values. They give $u=18.48$ s$^{-1}$ and $d=4.12$ s$^{-1}$, so exchange is fast compared with growth and

$$p=q=\frac{18.48}{18.48+4.12}=0.818 .$$

The dilute tail length is 1.40 nm, and the edge width is $10.92\times0.2827=3.09$ nm.

The surface is less dilute than the deposit. The linear formula predicts 22.4% surface indium at the end of the well. In the full equation, a steady well requires the frozen layer to have $x_b=x_0$, and exchange balance then gives

$$\frac{s}{1-s}=\frac{u}{d}\frac{x_0}{1-x_0}=4.49\times\frac{0.05}{0.95}=0.236,$$

or $s=19.1\%$. Integrating the full equation layer by layer gives the same value and these compositions:

| Layer | Full, % In | Dilute, % In |
|---|---:|---:|
| 0 | 0.94 | 0.91 |
| 5 | 3.74 | 3.51 |
| 39 | 5.00 | 5.00 |
| 40 | 3.86 | 4.09 |
| 50 | 0.42 | 0.55 |
| 60 | 0.055 | 0.073 |

Layer 0 was deposited as pure GaAs; it received indium by exchange with layer 1. Site blocking reduces the upper-edge width from 3.09 to 2.77 nm.

The reason can be seen in the fast-exchange limit. Write $K=u/d>1$. Setting the full rate to zero gives $x_b=s/M$, where $M=K-(K-1)s$. In the cap, the surface indium before exchange is shared between $s$ and $x_b$, so the fraction kept at the surface is $s/(s+x_b)=M/(1+M)$. A larger $s$ makes $M$ smaller, so a smaller fraction of the surface indium is carried forward. As the surface empties, $M\to K$ and the fraction returns to $K/(1+K)=p$. For a 20% well with the same rates, the surface reaches 52.9% indium; the fraction kept at the surface in the first cap layer is 0.756 instead of 0.818. The frozen layers fall a little faster than this while the kept fraction is still rising: layer 41 holds 0.70 of the indium in layer 40, and the ratio of successive layers reaches 0.818 late in the tail. This effect relies on the assumed sideways mixing. If each atom could swap only with one fixed partner, pure GaAs arriving on top would block nothing, and the ratio would be $p$ from the start of the cap.

**What your diffusion fit would report**

For constant bulk diffusivity $D$, atoms acquire Gaussian displacements of variance $\sigma^2=2Dt$. Applying that spread to a step at $z_0$ gives

$$c(z)=\frac{x_0}{2}\operatorname{erfc}\!\left(\frac{z-z_0}{\sqrt2\,\sigma}\right).$$

I fitted this to layers 20–80 of the full exchange profile, which contains no bulk diffusion at all. The fit gives $\sigma=0.957$ nm. Reading the 100 s of cap growth as diffusion time,

$$D_{\rm false}=\frac{(0.957\times10^{-7}\ {\rm cm})^2}{2(100\ {\rm s})}
=4.6\times10^{-17}\ {\rm cm^2/s}.$$

The root-mean-square misfit is 0.19 percentage points of indium, which could pass for a good fit if the composition error is similar. That average includes flat regions, however, and the largest misfit is 0.74 points, or 15% of the deposited 5%. On a logarithmic scale the disagreement is plain: at layer 60 the exchange profile contains 0.055% indium, the fitted error function about $6\times10^{-7}$%. Seeing this requires enough sensitivity and depth resolution.

**Which features distinguish the mechanisms?**

Follow one dilute indium atom. It ends one layer below its deposition layer with probability $1-q$, or $k\ge0$ layers above it with probability $q(1-p)p^k$. Let $Y$ be its displacement plus one. Then

$$\langle Y\rangle=q(1-p)\sum_{r\ge1}rp^{r-1}=\frac{q}{1-p},$$
$$\langle Y^2\rangle=q(1-p)\sum_{r\ge1}r^2p^{r-1}=\frac{q(1+p)}{(1-p)^2}.$$

The mean displacement is therefore $-1+q/(1-p)$ layers, and the variance is $q(1+p-q)/(1-p)^2$. Here they are 3.49 layers, about 1 nm toward the surface, and 24.6 layers squared. As a test, 20,000 random single-atom histories gave a mean of 3.44 layers; the expected standard error is $\sqrt{24.6/20000}=0.035$ layer.

Constant-$D$ diffusion far from the surface has no preferred direction. If it acts for the same time on both edges, it leaves the centre of a symmetric well in place and the profile symmetric. During growth it acts longer on the lower edge, which is buried first, so the slightly longer foot points toward the substrate. The full exchange profile instead has skewness $+0.123$, with the longer foot toward the surface. If a marker locates the intended lower interface, the substrate side helps too. At layer $-5$, diffusion with the fitted $\sigma$ would put 0.26% indium (0.42% if the same $D$ acts throughout growth, since the lower edge is buried first); this exchange model puts none there.

Asymmetry supports segregation but does not prove it, because a diffusivity that varies with depth also breaks the mirror symmetry. A further anneal of the buried well is a more direct test of bulk mobility: surface exchange can no longer reach the well, so additional broadening needs transport in the bulk.

Sharper interfaces on cooling do not settle the matter either. At the same growth rate but 400 °C, $u+d$ is only 0.39 s$^{-1}$. Exchange runs out of time, $p$ falls to 0.28, and the dilute tail length falls to 0.22 nm. At 500 °C but ten layers per second, $p$ is 0.73. These two slow-exchange values depend on placing each monolayer at once: if a steady flux fills the layer during $\tau$, they drop to 0.15 and 0.54, while the 500 °C, one-layer-per-second value moves only from 0.818 to 0.81. Thermally activated bulk diffusion would also weaken on cooling or with less time.

**How close is this to a real well?**

The temperature and growth rate are ordinary for molecular-beam epitaxy of InGaAs on GaAs, and a carry-forward fraction near 0.8 is a rough typical value there. In the model that value is set by the chosen barrier difference: a downward barrier of 1.85 or 1.95 eV gives $p=0.68$ or $0.905$ and a tail length of 0.73 or 2.8 nm. The model's temperature dependence should not be read as that of real wells: reported segregation lengths are about 0.8 nm at 370 °C and 2.9 nm at 520 °C, where these parameters give 0.11 and 1.36 nm, so real interfaces keep a much longer tail on cooling than the model shows. Five percent indium is low for a quantum well; at 20%, site blocking matters much more, as shown above. To size bulk diffusion, I assume roughly $10^{-16}$ cm$^2$/s at 850 °C and extrapolate to 500 °C with a barrier of 2 or 3 eV. The spread over 100 s is then 0.013 or 0.0013 nm, far below the fitted 0.957 nm. With an assumed 2.5 eV desorption barrier, the estimated indium loss is below 0.3%. Independent growth-front roughness of one layer rms would raise the dilute displacement spread from 4.96 to 5.06 layers, and strain changes the layer spacing by roughly 0.7%. Real surfaces also have steps, reconstructions and possibly exchange involving deeper layers; these could change $p$, and I have not sized them.

For your sample, then, the fitted $\sigma$ describes an edge width. It becomes a diffusion coefficient only if independent evidence shows that bulk diffusion made the edge. The numerical output below gives further values for this example.

## Table of computed values

```
Temperature: 500 C; time per layer: 1.0 s
Barriers up, down: 1.8, 1.9 eV
Monolayer spacing: 0.2827 nm
Deposited In: 5.0 %; well: 40 layers
Well thickness: 11.31 nm; cap: 100 layers
Exchange rates up, down: 18.48, 4.12 1/s
500 C, 1 layer/s: p = 0.8177, q = 0.8177
500 C, 10 layers/s: p = 0.7324, q = 0.8367
400 C rates up, down: 0.3339, 0.0596 1/s
400 C, 1 layer/s: p = 0.2761, q = 0.9508
Dilute tail length, 500 C: 1.405 nm
Dilute tail length, 400 C: 0.220 nm
Dilute 90-10 width: 10.92 layers
Dilute 90-10 width: 3.09 nm
Site-blocking 90-10 width: 2.77 nm
Mean atom shift, formula: 3.486 layers
Mean atom shift, random histories: 3.438 layers
Atom displacement variance: 24.61 layers^2
Surface In at well end, dilute: 22.42 %
Surface In at well end, full: 19.10 %
Largest dilute-profile error: 0.354 % In
Layer 0: full 0.9356, dilute 0.9114 % In
Layer 1: full 1.7330, dilute 1.6567 % In
Layer 5: full 3.7432, dilute 3.5052 % In
Layer 20: full 4.9759, dilute 4.9270 % In
Layer 39: full 4.9999, dilute 4.9984 % In
Layer 40: full 3.8551, dilute 4.0873 % In
Layer 45: full 1.2158, dilute 1.4943 % In
Layer 50: full 0.4236, dilute 0.5463 % In
Layer 60: full 0.0553, dilute 0.0730 % In
False diffusion-fit sigma: 0.957 nm
False edge shift from nominal: 0.575 nm
Fit residual rms: 0.189 % In
Fit residual maximum: 0.742 % In
False diffusion coefficient: 4.58e-17 cm2/s
Layer 60: exchange 0.0553, fit 6.28e-07 % In
Skewness: exchange 0.1234, diffusion 0.0000
Layer -5: exchange 0 (frozen), diffusion 0.257 % In
20% In: surface at well end 52.86 %
20% In tail ratios: early 0.7016, late 0.8177
Rough reference bulk D at 850 C: 1.0e-16 cm2/s
Bulk barrier 2.0 eV: D 8.66e-21 cm2/s, spread 0.01316 nm
Bulk barrier 3.0 eV: D 8.05e-23 cm2/s, spread 0.00127 nm
Desorption loss bound (2.5 eV barrier): 0.277 %
Exchange sigma: 4.961 layers
With 1-layer rms roughness: 5.061 layers
Rough strained-spacing change: 0.68 %
```
